# The action of σ·p on spinor harmonics: verification in Python

```python
# Result under test (hartree atomic units, p = -i grad, Condon-Shortley phases):
#   sigma.p [f(r) Omega_{k,m}] = i [f' + (1+k) f/r] Omega_{-k,m},
#   k = kappa = -(l+1) for j = l+1/2, k = l for j = l-1/2; m2 = 2m.
# With psi = (P Omega_k, i Q Omega_-k)/r and H = c alpha.p + (beta-1)c^2 + V:
#   c(P'+kP/r) = (E-V+2c^2) Q,   -c(Q'-kQ/r) = (E-V) P.
# Partner of f = r^l exp(-z r^2): g = [(l+1+k) r^(l-1) - 2 z r^(l+1)] exp(-z r^2).
# Example: Tl(80+), Z = 81, point nucleus. L / S = large / small component.
from functools import lru_cache
import numpy as np
import mpmath as mp
import sympy as sp
from sympy.physics.wigner import clebsch_gordan
from scipy.constants import alpha, physical_constants
from scipy.linalg import eigh
from scipy.special import gamma as Gamma
from scipy.integrate import quad
from pyscf import gto

mp.mp.dps = 40
I1 = mp.mpc(0, 1)
H_STEP = mp.mpf('1e-12')
TOL = mp.mpf('1e-17')     # central differences err by about h^2
SIG = [mp.matrix([[0, 1], [1, 0]]), mp.matrix([[0, -I1], [I1, 0]]),
       mp.matrix([[1, 0], [0, -1]])]
l_of = lambda k: k if k > 0 else -k - 1
rad = lambda x: mp.sqrt(sum(t * t for t in x))

@lru_cache(None)
def ylm(l, m, x):
    if abs(m) > l:
        return mp.mpc(0)
    return mp.spherharm(l, m, mp.acos(x[2] / rad(x)), mp.atan2(x[1], x[0]))

@lru_cache(None)
def cg(k, m2, s):
    l, ml = l_of(k), (m2 - s) // 2
    if abs(ml) > l:
        return mp.mpf(0)
    v = clebsch_gordan(l, sp.Rational(1, 2), sp.Rational(2 * abs(k) - 1, 2),
                       ml, sp.Rational(s, 2), sp.Rational(m2, 2))
    return mp.mpf(str(sp.N(v, 45)))

def omega(k, m2, x):          # definition by Clebsch-Gordan coupling
    return mp.matrix([cg(k, m2, s) * ylm(l_of(k), (m2 - s) // 2, x) for s in (1, -1)])

def omega_closed(k, m2, x):   # closed form in kappa
    a = mp.sqrt(mp.mpf(2 * k + 1 - m2) / (2 * (2 * k + 1))) * (1 if k < 0 else -1)
    b = mp.sqrt(mp.mpf(2 * k + 1 + m2) / (2 * (2 * k + 1)))
    return mp.matrix([a * ylm(l_of(k), (m2 - 1) // 2, x), b * ylm(l_of(k), (m2 + 1) // 2, x)])

def grad(F, x):
    out = []
    for i in range(3):
        xp = tuple(t + H_STEP * (i == n) for n, t in enumerate(x))
        xm = tuple(t - H_STEP * (i == n) for n, t in enumerate(x))
        out.append((F(xp) - F(xm)) / (2 * H_STEP))
    return out

def dot(mats, vecs):
    return mats[0] * vecs[0] + mats[1] * vecs[1] + mats[2] * vecs[2]
sigma_p = lambda F, x: dot(SIG, grad(F, x)) * (-I1)
sigma_r = lambda x: (SIG[0] * x[0] + SIG[1] * x[1] + SIG[2] * x[2]) / rad(x)

def ang_mom(F, x):
    g = grad(F, x)
    return [(g[(i + 2) % 3] * x[(i + 1) % 3] - g[(i + 1) % 3] * x[(i + 2) % 3]) * (-I1)
            for i in range(3)]
K_op = lambda F, x: dot(SIG, ang_mom(F, x)) + F(x)
close = lambda a, b, s=1: mp.norm(a - b) < TOL * s

x0 = (mp.mpf('0.41'), mp.mpf('-0.73'), mp.mpf('0.58'))
r0 = rad(x0)

# operator identities on a spinor with no symmetry
gen = lambda x: mp.matrix([mp.exp(x[0] * x[1]) + I1 * x[2] ** 3, mp.sin(x[0] + 2 * x[2]) * x[1]])
gg = grad(gen, x0)
d_r = (gg[0] * x0[0] + gg[1] * x0[1] + gg[2] * x0[2]) / r0
assert close(sigma_p(gen, x0), sigma_r(x0) * (d_r - dot(SIG, ang_mom(gen, x0)) / r0) * (-I1))
sgen = lambda x: sigma_r(x) * gen(x)
assert close(K_op(sgen, x0), sigma_r(x0) * K_op(gen, x0) * (-1))
for i in range(3):
    assert close(ang_mom(sgen, x0)[i] + SIG[i] * sgen(x0) / 2,
                 sigma_r(x0) * (ang_mom(gen, x0)[i] + SIG[i] * gen(x0) / 2))

# spinor harmonics, the main identity and the Gaussian partner
f_gen = lambda r: r ** mp.mpf('1.3') * mp.exp(-r) * (2 + mp.cos(r))
zt = mp.mpf('0.8')
for k in (-1, 1, -2, 2, -3, 3):
    l, j2 = l_of(k), 2 * abs(k) - 1
    pole = omega(k, 1, (mp.mpf(0), mp.mpf(0), mp.mpf(1)))
    assert close(pole, mp.matrix([(1 if k < 0 else -1) * mp.sqrt(abs(k) / (4 * mp.pi)), 0]))
    for m2 in range(-j2, j2 + 1, 2):
        Om = lambda x: omega(k, m2, x)
        other = omega_closed(-k, m2, x0)
        assert close(Om(x0), omega_closed(k, m2, x0))
        assert close(K_op(Om, x0), Om(x0) * (-k))
        assert close(sigma_r(x0) * Om(x0), other * (-1))
        if m2 < j2:
            L = ang_mom(Om, x0)
            up = L[0] + L[1] * I1 + (SIG[0] + SIG[1] * I1) * Om(x0) / 2
            assert close(up, omega(k, m2 + 2, x0) * (mp.sqrt((j2 - m2) * (j2 + m2 + 2)) / 2))
        assert close(sigma_p(lambda x: Om(x) * f_gen(rad(x)), x0),
                     other * (I1 * (mp.diff(f_gen, r0) + (1 + k) * f_gen(r0) / r0)))
        gval = ((l + 1 + k) * r0 ** (l - 1) - 2 * zt * r0 ** (l + 1)) * mp.exp(-zt * r0 ** 2)
        assert close(sigma_p(lambda x: Om(x) * (rad(x) ** l * mp.exp(-zt * rad(x) ** 2)), x0),
                     other * (I1 * gval))

# two applications give the radial Laplacian
rs, ks = sp.symbols('r k')
fs = sp.Function('f')(rs)
D = lambda u, k: sp.diff(u, rs) + (1 + k) * u / rs
assert sp.simplify(D(D(fs, ks), -ks) - (sp.diff(rs * fs, rs, 2) / rs - ks * (ks + 1) * fs / rs ** 2)) == 0

# four-component Hamiltonian in Cartesian form
ALPHA = []
for s in SIG:
    a = mp.zeros(4)
    for i in range(2):
        for n in range(2):
            a[i, n + 2] = a[i + 2, n] = s[i, n]
    ALPHA.append(a)
BETA1 = mp.diag([0, 0, -2, -2])

def four(k, m2, P, Q):
    def psi(x):
        r = rad(x)
        u, d = omega(k, m2, x) * (P(r) / r), omega(-k, m2, x) * (I1 * Q(r) / r)
        return mp.matrix([u[0], u[1], d[0], d[1]])
    return psi

def dirac(psi, x, c, Z):
    return dot(ALPHA, grad(psi, x)) * (-I1 * c) + BETA1 * psi(x) * c ** 2 - psi(x) * (Z / rad(x))

Qa = lambda r: r ** 2 * mp.cos(r) / (1 + r * r)
for k, m2 in ((-1, 1), (1, -1), (-2, 3), (2, 1), (-3, -3)):
    cm, Zm = mp.mpf(3), mp.mpf(2)
    HP = lambda r: -Zm / r * f_gen(r) - cm * (mp.diff(Qa, r) - k * Qa(r) / r)
    HQ = lambda r: cm * (mp.diff(f_gen, r) + k * f_gen(r) / r) + (-Zm / r - 2 * cm ** 2) * Qa(r)
    assert close(dirac(four(k, m2, f_gen, Qa), x0, cm, Zm), four(k, m2, HP, HQ)(x0), 10)

# exact point-Coulomb states, tested as eigenfunctions in three dimensions
Z, c = 81, 1 / alpha
EV = physical_constants['Hartree energy in eV'][0]
cmp_ = mp.mpf(c)

def coulomb(k, nr):
    za = Z / cmp_
    g = mp.sqrt(k * k - za ** 2)
    eps = 1 / mp.sqrt(1 + (za / (g + nr)) ** 2)
    lam, A = cmp_ * mp.sqrt(1 - eps ** 2), cmp_ * (1 + eps)
    if nr == 0:
        a, b = [1, 0], [-lam / A, 0]
    else:
        a0 = (g + 1 + k + za * lam / A) / (lam + A * (g + k) / za)
        a, b = [a0, 1], [(g + k) * a0 / za, -lam / A]
    w = lambda r: r ** g * mp.exp(-lam * r)
    return (cmp_ ** 2 * (eps - 1), g, lam, lambda r: w(r) * (a[0] + a[1] * r),
            lambda r: w(r) * (b[0] + b[1] * r))

states = [('1s1/2', -1, 0), ('2p1/2', 1, 1), ('2p3/2', -2, 0)]
exact = {}
print(f"Z = {Z}, c = {c:.6f} a.u., Z/c = {Z/c:.6f}, 2c^2 = {2*c*c:.3f} Eh")
for name, k, nr in states:
    E, g, lam, P, Q = coulomb(k, nr)
    exact[name] = float(E)
    psi = four(k, 1, P, Q)
    for scale in ('0.004', '0.05'):
        x = tuple(t * mp.mpf(scale) for t in x0)
        assert close(dirac(psi, x, cmp_, Z), psi(x) * E, 100 * cmp_ ** 2 * mp.norm(psi(x)))
    print(f"exact {name}: gamma = {float(g):.6f}, lambda = {float(lam):.4f} 1/bohr, E = {float(E):.5f} Eh")

E, g, lam, P, Q = coulomb(1, 1)
print(f"radius Z/(2c^2) = {Z/(2*c*c):.6f} bohr")
for rv in ('0.2', '0.02', '0.002', '0.0002'):
    r = mp.mpf(rv)
    ratio = Q(r) / ((mp.diff(P, r) + P(r) / r) / (2 * cmp_))
    assert abs(ratio - 2 * cmp_ ** 2 / (E + Z / r + 2 * cmp_ ** 2)) < 1e-20
    print(f"2p1/2 exact Q / balanced Q at r = {rv} bohr: {float(ratio):.5f}")
cuts = [0, 0.02, 0.1, 0.4, 1, 3]
nrm = mp.sqrt(mp.quad(lambda r: P(r) ** 2 + Q(r) ** 2, cuts))
mom, mom0 = mp.quad(lambda r: r * Q(r), cuts) / nrm, mp.quad(Q, cuts) / nrm
assert abs(mom + Z * mom0 / (E + 2 * cmp_ ** 2)) < 1e-15 and abs(mom) > 1e-6
assert abs(mp.quad(lambda r: r * r * (3 - 600 * r * r) * mp.exp(-300 * r * r), cuts)) < 1e-20
print(f"2p1/2 normalized: int Q dr = {float(mom0):.5e} bohr^1/2, int rQ dr = {float(mom):.5e} bohr^3/2")

# radial Gaussian matrices; a function is (list of (coefficient, power), exponent)
def integral(A, B, n):        # int A B r^n dr
    a = A[1] + B[1]
    return sum(p * q * 0.5 * Gamma((u + v + n + 1) / 2) / a ** ((u + v + n + 1) / 2)
               for p, u in A[0] for q, v in B[0])
partner = lambda k, z: ([t for t in ((l_of(k) + 1 + k, l_of(k) - 1), (-2 * z, l_of(k) + 1)) if t[0]], z)

def blocks(k, zs, balanced=True):
    Lf = [([(1.0, l_of(k))], z) for z in zs]
    Df = [partner(k, z) for z in zs]
    Sf = Df if balanced else [([(1.0, l_of(-k))], z) for z in zs]
    nL = np.array([integral(a, a, 2) ** -0.5 for a in Lf])
    nS = np.array([integral(a, a, 2) ** -0.5 for a in Sf])
    M = lambda A, na, B, nb, n: np.array([[integral(a, b, n) for b in B] for a in A]) * np.outer(na, nb)
    return (M(Lf, nL, Lf, nL, 2), M(Sf, nS, Sf, nS, 2), M(Lf, nL, Lf, nL, 1),
            M(Sf, nS, Sf, nS, 1), M(Sf, nS, Df, nL, 2))

def lowest(k, zs, c, Z, balanced=True):
    SL, SS, RL, RS, Pi = blocks(k, zs, balanced)
    H = np.block([[-Z * RL, c * Pi.T], [c * Pi, -Z * RS - 2 * c * c * SS]])
    e = eigh(H, np.block([[SL, 0 * SL], [0 * SL, SS]]), eigvals_only=True)
    return e[e > -2 * c * c + 1.0][0]

def atom(l, zs):
    return gto.M(atom='Tl 0 0 0', basis={'Tl': [[l, [float(z), 1.0]] for z in zs]},
                 charge=80, spin=1, verbose=0)

def pyscf_levels(l, zs):
    m = atom(l, zs)
    S, V, PP, W = (m.intor_symmetric('int1e_' + s + '_spinor') for s in ('ovlp', 'nuc', 'spsp', 'spnucsp'))
    d = 1 / np.sqrt(PP.diagonal().real)
    dd = np.outer(d, d)
    H = np.block([[V, c * PP * d[None, :]], [c * PP * d[:, None], (W - 2 * c * c * PP) * dd]])
    e = eigh(H, np.block([[S, 0 * S], [0 * S, PP * dd]]), eigvals_only=True)
    return e[e > -2 * c * c + 1.0]

# partner norm against <p^2> by quadrature; kinetic energy a single exponent loses without the second term
for l in (1, 2, 3):
    f = lambda r: r ** l * np.exp(-0.8 * r * r)
    df = lambda r: (l / r - 1.6 * r) * f(r)
    p2 = quad(lambda r: (df(r) * r) ** 2 + l * (l + 1) * f(r) ** 2, 0, 12)[0] / \
        quad(lambda r: (f(r) * r) ** 2, 0, 12)[0]
    assert abs(p2 / ((2 * l + 3) * 0.8) - 1) < 1e-8
    for k in (l, -l - 1):
        assert abs(blocks(k, [0.8])[4][0, 0] ** 2 / p2 - 1) < 1e-8
    frac = lowest(l, [300.0], 1e5, 0, False) / ((2 * l + 3) * 150.0)
    assert abs(frac - (2 * l + 1) / (2 * l + 3)) < 1e-6
    print(f"kappa = +{l}, one exponent: kinetic fraction kept by r^(l-1) term alone = {frac:.5f}")

zeta = 300.0
m1 = atom(1, [zeta])
w3d = np.sort((m1.intor('int1e_spnucsp_spinor').diagonal() / m1.intor('int1e_spsp_spinor').diagonal()).real)
wrad = np.sort([-Z * blocks(1, [zeta])[3][0, 0]] * 2 + [-Z * blocks(-2, [zeta])[3][0, 0]] * 4)
assert np.allclose(w3d, wrad, rtol=1e-10)
print(f"one p Gaussian, zeta = {zeta:.0f} 1/bohr^2, T = {m1.intor('int1e_kin')[0,0]:.3f} Eh")
one = {}
for label, k, bal in (('kappa +1 balanced', 1, True), ('kappa +1 pure s', 1, False), ('kappa -2 balanced', -2, True)):
    b = blocks(k, [zeta], bal)
    one[label] = lowest(k, [zeta], c, Z, bal)
    Pi = abs(b[4][0, 0])
    print(f"{label}: V_LL = {-Z*b[2][0,0]:.3f} Eh, V_SS = {-Z*b[3][0,0]:.3f} Eh")
    print(f"{label}: |Pi| = {Pi:.4f} 1/bohr, c|Pi| = {c*Pi:.3f} Eh, E = {one[label]:.3f} Eh")
    print(f"{label}: c->inf limit V_LL + Pi^2/2 = {-Z*b[2][0,0]+Pi**2/2:.3f} Eh")
assert one['kappa +1 pure s'] < exact['2p1/2'] < one['kappa +1 balanced']

# balanced basis approaches the Schroedinger value of the same large basis as 1/c^2
zs_nr = 10.0 * 2.0 ** np.arange(14)
mn = atom(1, zs_nr)
e_nr = eigh(mn.intor('int1e_kin') + mn.intor('int1e_nuc'), mn.intor('int1e_ovlp'), eigvals_only=True)[0]
print(f"Schroedinger 2p, 14 exponents 10*2^k: E = {e_nr:.4f} Eh (-Z^2/8 = {-Z*Z/8:.4f} Eh)")
for k in (1, -2):
    d1, d2 = (lowest(k, zs_nr, cc, Z) - e_nr for cc in (1e4, 2e4))
    assert abs(d1 / d2 - 4) < 0.04
    print(f"kappa {k:+d}: shift at c=1e4 {d1:.4e} Eh, at c=2e4 {d2:.4e} Eh, ratio {d1/d2:.3f}")

# large even-tempered basis; 1e-5 is the relative tolerance for the finite-basis error
zs = 0.01 * 2.0 ** np.arange(46)
print(f"basis: {len(zs)} exponents, {zs[0]:.2f} to {zs[-1]:.3e} 1/bohr^2, ratio 2")
es, ep = pyscf_levels(0, zs), pyscf_levels(1, zs)
ref3d = {'1s1/2': es[:2], '2p1/2': ep[:2], '2p3/2': ep[2:6]}
basis = {}
for name, k, nr in states:
    basis[name] = lowest(k, zs, c, Z)
    assert np.allclose(ref3d[name], basis[name], rtol=1e-7, atol=0)
    assert abs(basis[name] / exact[name] - 1) < 1e-5
    print(f"balanced {name}: E = {basis[name]:.5f} Eh = {basis[name]*EV/1e3:.4f} keV, PySCF {ref3d[name].mean():.5f} Eh")
    print(f"balanced {name}: E - exact = {basis[name]-exact[name]:.2e} Eh")
print(f"2p1/2 from exponent {zs[10]:.2f} up only: E - exact = {lowest(1, zs[10:], c, Z)-exact['2p1/2']:.2e} Eh")
fs_b, fs_e = basis['2p3/2'] - basis['2p1/2'], exact['2p3/2'] - exact['2p1/2']
print(f"2p splitting: basis {fs_b:.4f} Eh, exact {fs_e:.4f} Eh = {fs_e*EV/1e3:.4f} keV")
print("checks complete")
```

Running it gives:

```
Z = 81, c = 137.035999 a.u., Z/c = 0.591086, 2c^2 = 37557.730 Eh
exact 1s1/2: gamma = 0.806609, lambda = 81.0000 1/bohr, E = -3631.66600 Eh
exact 2p1/2: gamma = 0.806609, lambda = 42.6126 1/bohr, E = -930.99432 Eh
exact 2p3/2: gamma = 1.910659, lambda = 40.5000 1/bohr, E = -838.86117 Eh
radius Z/(2c^2) = 0.002157 bohr
2p1/2 exact Q / balanced Q at r = 0.2 bohr: 1.01420
2p1/2 exact Q / balanced Q at r = 0.02 bohr: 0.92332
2p1/2 exact Q / balanced Q at r = 0.002 bohr: 0.48696
2p1/2 exact Q / balanced Q at r = 0.0002 bohr: 0.08504
2p1/2 normalized: int Q dr = 2.65190e-02 bohr^1/2, int rQ dr = -5.86468e-05 bohr^3/2
kappa = +1, one exponent: kinetic fraction kept by r^(l-1) term alone = 0.60000
kappa = +2, one exponent: kinetic fraction kept by r^(l-1) term alone = 0.71429
kappa = +3, one exponent: kinetic fraction kept by r^(l-1) term alone = 0.77778
one p Gaussian, zeta = 300 1/bohr^2, T = 750.000 Eh
kappa +1 balanced: V_LL = -1492.535 Eh, V_SS = -2985.069 Eh
kappa +1 balanced: |Pi| = 38.7298 1/bohr, c|Pi| = 5307.381 Eh, E = -784.054 Eh
kappa +1 balanced: c->inf limit V_LL + Pi^2/2 = -742.535 Eh
kappa +1 pure s: V_LL = -1492.535 Eh, V_SS = -2238.802 Eh
kappa +1 pure s: |Pi| = 30.0000 1/bohr, c|Pi| = 4111.080 Eh, E = -1056.271 Eh
kappa +1 pure s: c->inf limit V_LL + Pi^2/2 = -1042.535 Eh
kappa -2 balanced: V_LL = -1492.535 Eh, V_SS = -1194.028 Eh
kappa -2 balanced: |Pi| = 38.7298 1/bohr, c|Pi| = 5307.381 Eh, E = -751.273 Eh
kappa -2 balanced: c->inf limit V_LL + Pi^2/2 = -742.535 Eh
Schroedinger 2p, 14 exponents 10*2^k: E = -820.1248 Eh (-Z^2/8 = -820.1250 Eh)
kappa +1: shift at c=1e4 -1.6811e-02 Eh, at c=2e4 -4.2026e-03 Eh, ratio 4.000
kappa -2: shift at c=1e4 -3.3629e-03 Eh, at c=2e4 -8.4072e-04 Eh, ratio 4.000
basis: 46 exponents, 0.01 to 3.518e+11 1/bohr^2, ratio 2
balanced 1s1/2: E = -3631.66583 Eh = -98.8227 keV, PySCF -3631.66583 Eh
balanced 1s1/2: E - exact = 1.72e-04 Eh
balanced 2p1/2: E = -930.99427 Eh = -25.3336 keV, PySCF -930.99427 Eh
balanced 2p1/2: E - exact = 4.96e-05 Eh
balanced 2p3/2: E = -838.86112 Eh = -22.8266 keV, PySCF -838.86112 Eh
balanced 2p3/2: E - exact = 4.90e-05 Eh
2p1/2 from exponent 10.24 up only: E - exact = -8.69e-04 Eh
2p splitting: basis 92.1331 Eh, exact 92.1331 Eh = 2.5071 keV
checks complete
```
